# Energy of helium ions scattered straight back from silicon and germanium: a program that tests the result

```python
# Result under test: an ion of mass m and energy E0 that scatters elastically
# through 180 degrees from a free atom of mass M > m, initially at rest, keeps
# the energy K*E0 with K = ((M - m)/(M + m))**2.
# For 2.00 MeV helium-4 on natural Si and Ge: about 1.13 and 1.60 MeV.
# Dynamics uses MeV for energy, fm for length, velocities in units of c,
# and masses as rest energies in MeV.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

pc = const.physical_constants
U_MEV = pc["atomic mass constant energy equivalent in MeV"][0]
ION_U = pc["alpha particle mass in u"][0] + pc["electron mass in u"][0]
PROTON_U = pc["proton mass in u"][0]
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # MeV fm
E0 = 2.00  # MeV

# Input data: isotope mass in u and natural abundance
ISOTOPES = {
    "Si": {28: (27.976927, 0.92223), 29: (28.976495, 0.04685),
           30: (29.973770, 0.03092)},
    "Ge": {70: (69.924249, 0.2057), 72: (71.922076, 0.2745),
           73: (72.923459, 0.0775), 74: (73.921178, 0.3650),
           76: (75.921403, 0.0773)},
}
CHARGE = {"Si": 14, "Ge": 32}


def kinematic_factor(target_u):
    return ((target_u - ION_U) / (target_u + ION_U)) ** 2


def oblique_factor(target_u, angle):
    root = np.sqrt(target_u**2 - (ION_U * np.sin(angle)) ** 2)
    return ((ION_U * np.cos(angle) + root) / (target_u + ION_U)) ** 2


def screened_coulomb(z_target, length=1.0e4):
    strength = 2 * z_target * COULOMB

    def force(r):
        return strength * (1 / r**2 + 1 / (r * length)) * np.exp(-r / length)
    return force, length, 30 * length


def gaussian_barrier(height, width=100.0):
    def force(r):
        return 2 * r * height / width**2 * np.exp(-((r / width) ** 2))
    return force, width, 8 * width


def collide(target_u, interaction, energy=E0, target_speed_ratio=0.0):
    """Integrate Newton's equations; return final velocities / initial ion speed."""
    force, scale, start = interaction
    m, M = ION_U * U_MEV, target_u * U_MEV
    v0 = np.sqrt(2 * energy / m)
    u0 = target_speed_ratio * v0

    def rhs(t, y):
        f = force(y[1] - y[0])
        return [y[2], y[3], -f / m, f / M]

    closing = v0 - u0
    sol = solve_ivp(rhs, (0, 2.2 * start / closing), [-start, 0.0, v0, u0],
                    method="DOP853", rtol=1e-10,
                    atol=[1e-7, 1e-7, 1e-13, 1e-13],
                    max_step=0.2 * scale / closing)
    assert sol.success
    return sol.y[2, -1] / v0, sol.y[3, -1] / v0


def relativistic_energy(target_u):
    m, M = ION_U * U_MEV, target_u * U_MEV
    p0 = np.sqrt(E0 * (E0 + 2 * m))

    def balance(p1):
        return (E0 + m + M - np.hypot(m, p1) - np.hypot(M, p0 + p1))
    p1 = brentq(balance, 0, p0, xtol=1e-11)
    return np.hypot(m, p1) - m


def rotated_frame_factor(target_u, angle):
    """Rotate the ion velocity in the centre-of-mass frame to reach a lab angle."""
    frame = ION_U / (ION_U + target_u)
    speed = target_u / (ION_U + target_u)

    def velocity(phi):
        return frame + speed * np.cos(phi), speed * np.sin(phi)

    def mismatch(phi):
        vx, vy = velocity(phi)
        return np.arctan2(vy, vx) - angle
    vx, vy = velocity(brentq(mismatch, np.pi / 2, np.pi - 1e-9, xtol=1e-13))
    return vx**2 + vy**2


def moving_target_velocity(target_u, ratio):
    return (-(target_u - ION_U) + 2 * target_u * ratio) / (target_u + ION_U)


# Rough parameters of a typical measurement
TEMPERATURE = 300.0      # K
RESOLUTION = 15.0        # keV
STOPPING = 0.25          # keV/nm in silicon
DEPTH = 10.0             # nm
BINDING = 15.0           # eV
ANGLE = np.radians(170)
v0_si = np.sqrt(2 * E0 * 1e6 * const.e / (ION_U * const.atomic_mass))

print(f"Ion energy: {E0:.2f} MeV")
print(f"Helium ion mass: {ION_U:.4f} u")
print(f"Ion speed: {v0_si / 1e3:.0f} km/s")
print(f"Rough detector resolution: {RESOLUTION:.0f} keV")
print(f"Temperature: {TEMPERATURE:.0f} K")
print(f"Rough stopping in Si: {STOPPING:.2f} keV/nm")
print(f"Depth considered: {DEPTH:.0f} nm")
print(f"Rough lattice binding: {BINDING:.0f} eV")
print(f"Alternative detector angle: {np.degrees(ANGLE):.0f} degrees")

mean_energy = {}
for name, table in ISOTOPES.items():
    masses = np.array([row[0] for row in table.values()])
    shares = np.array([row[1] for row in table.values()])
    assert abs(shares.sum() - 1) < 1e-4
    M = float(masses @ shares)
    K = kinematic_factor(M)
    interaction = screened_coulomb(CHARGE[name])

    # Two unrelated repulsions must give the same final velocities
    for law in (interaction, gaussian_barrier(10.0)):
        v1, v2 = collide(M, law)
        assert v1 < 0
        assert abs(v1**2 - K) < 1e-6
        assert abs(v2 - 2 * ION_U / (M + ION_U)) < 1e-6
        assert abs(M / ION_U * v2**2 - (1 - K)) < 1e-6

    # A barrier below the available energy lets the ion pass unchanged
    v1, v2 = collide(M, gaussian_barrier(1.0))
    assert abs(v1 - 1) < 1e-6 and abs(v2) < 1e-6

    # Isotope average from integrated collisions, not from the formula
    dynamic = [E0 * collide(mass, interaction)[0] ** 2 for mass in masses]
    mean_energy[name] = float(np.dot(dynamic, shares))
    assert abs(mean_energy[name] - K * E0) < 0.001

    # Moving target, with an exaggerated speed to make the effect visible
    v1, _ = collide(M, interaction, target_speed_ratio=0.01)
    assert abs(v1 - moving_target_velocity(M, 0.01)) < 1e-6
    ratio = np.sqrt(const.k * TEMPERATURE / (M * const.atomic_mass)) / v0_si
    thermal = 1e6 * E0 * 4 * M * (M - ION_U) / (M + ION_U) ** 2 * ratio
    difference = 0.5e6 * E0 * (moving_target_velocity(M, -ratio) ** 2
                               - moving_target_velocity(M, ratio) ** 2)
    assert abs(thermal - difference) < 1e-3

    # Ion slowed on the way in, scattered, then slowed on the way out
    loss = STOPPING * DEPTH / 1e3
    v1, _ = collide(M, interaction, energy=E0 - loss)
    buried = (E0 - loss) * v1**2 - loss
    depth_shift = (1 + K) * loss
    assert abs((K * E0 - buried) - depth_shift) < 3e-6

    K_oblique = oblique_factor(M, ANGLE)
    assert abs(K_oblique - rotated_frame_factor(M, ANGLE)) < 1e-9
    assert abs(oblique_factor(M, np.pi) - K) < 1e-12
    relativity = 1e3 * (relativistic_energy(M) - K * E0)
    assert abs(relativity) < 1.0

    print(f"{name} mean atomic mass: {M:.3f} u")
    print(f"{name} final/initial ion speed: {np.sqrt(K):.4f}")
    print(f"{name} recoil/initial ion speed: {2 * ION_U / (M + ION_U):.4f}")
    print(f"{name} kinematic factor K: {K:.4f}")
    print(f"{name} ion energy, mean mass: {K * E0:.4f} MeV")
    print(f"{name} ion energy, isotope mean: {mean_energy[name]:.4f} MeV")
    print(f"{name} recoil energy: {(1 - K) * E0:.4f} MeV")
    for number, energy in zip(table, dynamic):
        print(f"{name}-{number} ion energy: {energy:.4f} MeV")
    print(f"{name} shift at 170 degrees: {1e3 * E0 * (K_oblique - K):+.2f} keV")
    print(f"{name} thermal rms shift: {thermal / 1e3:.3f} keV")
    print(f"{name} relativistic shift: {relativity:+.3f} keV")
    print(f"{name} shift from depth: {-1e3 * depth_shift:+.2f} keV")

# An ion heavier than its target keeps moving forward
v_forward, _ = collide(PROTON_U, screened_coulomb(1))
assert v_forward > 0
assert abs(v_forward - (ION_U - PROTON_U) / (ION_U + PROTON_U)) < 1e-6

assert round(mean_energy["Si"], 2) == 1.13
assert round(mean_energy["Ge"], 2) == 1.60
gap = 1e3 * (mean_energy["Ge"] - mean_energy["Si"])
assert gap > 10 * RESOLUTION

print(f"Speed ratio after hitting hydrogen: {v_forward:+.4f}")
print(f"Ge-Si energy separation: {gap:.1f} keV")
print(f"Separation / detector resolution: {gap / RESOLUTION:.1f}")
print(f"Binding momentum fraction B/(2 E0): {BINDING / (2e6 * E0):.1e}")
print("all assertions hold")
```

Output:

```
Ion energy: 2.00 MeV
Helium ion mass: 4.0021 u
Ion speed: 9820 km/s
Rough detector resolution: 15 keV
Temperature: 300 K
Rough stopping in Si: 0.25 keV/nm
Depth considered: 10 nm
Rough lattice binding: 15 eV
Alternative detector angle: 170 degrees
Si mean atomic mass: 28.085 u
Si final/initial ion speed: 0.7506
Si recoil/initial ion speed: 0.2494
Si kinematic factor K: 0.5633
Si ion energy, mean mass: 1.1267 MeV
Si ion energy, isotope mean: 1.1266 MeV
Si recoil energy: 0.8733 MeV
Si-28 ion energy: 1.1241 MeV
Si-29 ion energy: 1.1470 MeV
Si-30 ion energy: 1.1687 MeV
Si shift at 170 degrees: +4.89 keV
Si thermal rms shift: 0.159 keV
Si relativistic shift: -0.132 keV
Si shift from depth: -3.91 keV
Ge mean atomic mass: 72.628 u
Ge final/initial ion speed: 0.8955
Ge recoil/initial ion speed: 0.1045
Ge kinematic factor K: 0.8020
Ge ion energy, mean mass: 1.6040 MeV
Ge ion energy, isotope mean: 1.6038 MeV
Ge recoil energy: 0.3960 MeV
Ge-70 ion energy: 1.5904 MeV
Ge-72 ion energy: 1.6005 MeV
Ge-73 ion energy: 1.6055 MeV
Ge-74 ion energy: 1.6102 MeV
Ge-76 ion energy: 1.6195 MeV
Ge shift at 170 degrees: +2.69 keV
Ge thermal rms shift: 0.128 keV
Ge relativistic shift: -0.085 keV
Ge shift from depth: -4.51 keV
Speed ratio after hitting hydrogen: +0.5978
Ge-Si energy separation: 477.3 keV
Separation / detector resolution: 31.8
Binding momentum fraction B/(2 E0): 3.8e-06
all assertions hold
```
